# Hyperfine constants of Cu2+ with an x2-y2 hole: test program

```python
# Result under test: hyperfine constants of a d9 ion with its hole in x2-y2,
#   A_par  = P(-kappa - 4/7 + dg_par + 3 dg_perp/7)
#   A_perp = P(-kappa + 2/7 + 11 dg_perp/14)
# to first order in zeta/gap, with dg_par = 8 zeta/gap_xy, dg_perp = 2 zeta/gap_e.
# P = (mu0/4pi) g_e muB g_N muN <r^-3>; kappa: isotropic spin coupling;
# zeta: one-electron spin-orbit energy; dg = g - g_e; gaps: hole excitation energies.
# The reference values come from diagonalizing the nine-electron problem.
import numpy as np
from scipy import constants as sc

pc = sc.physical_constants
g_e = abs(pc["electron g factor"][0])
mu_B = pc["Bohr magneton"][0]
mu_N = pc["nuclear magneton"][0]
a0 = pc["Bohr radius"][0]

# Round model parameters (energies in eV)
ZETA, GAP_XY, GAP_E, GAP_Z2 = 0.06, 1.6, 2.0, 1.2
KAPPA, G_N, R3 = 0.3, 1.5, 7.0

# ---- magnetic couplings of one electron from the nuclear vector potential ----
K = sc.mu_0 / (4 * np.pi) * g_e * mu_B * G_N * mu_N      # J m^3
nuc = np.array([0.4, -0.7, 1.1])                        # classical I
spin_vec = np.array([0.3, 0.2, -0.35])                  # classical s
pos = np.array([0.3, -0.5, 0.4]) * 1e-10                # m
mom = np.array([0.8, 0.1, -0.6]) * sc.hbar / 1e-10      # kg m/s


def vector_potential(r):
    moment = G_N * mu_N * nuc
    return sc.mu_0 / (4 * np.pi) * np.cross(moment, r) / np.linalg.norm(r)**3


step = 1e-14
jac = np.array([(vector_potential(pos + step * e) - vector_potential(pos - step * e))
                / (2 * step) for e in np.eye(3)])       # jac[b, c] = d_b A_c
field = np.array([jac[1, 2] - jac[2, 1], jac[2, 0] - jac[0, 2], jac[0, 1] - jac[1, 0]])
dist = np.linalg.norm(pos)
unit = pos / dist
spin_energy = g_e * mu_B * spin_vec @ field
spin_form = K / dist**3 * (3 * (spin_vec @ unit) * (nuc @ unit) - spin_vec @ nuc)
orb_energy = sc.e / sc.m_e * vector_potential(pos) @ mom
orb_form = 2 / g_e * K / dist**3 * (np.cross(pos, mom) / sc.hbar) @ nuc
assert abs(spin_energy / spin_form - 1) < 1e-5          # finite-difference error
assert abs(orb_energy / orb_form - 1) < 1e-7            # rounding of the constants

# ---- angular matrices by quadrature; orbital order: x2-y2, xy, xz, yz, z2 ----
u, wu = np.polynomial.legendre.leggauss(12)
az = 2 * np.pi * np.arange(16) / 16
U, AZ = np.meshgrid(u, az, indexing="ij")
W = (wu[:, None] * np.full(16, 2 * np.pi / 16)).ravel()
S_TH = np.sqrt(1 - U**2)
n = np.array([S_TH * np.cos(AZ), S_TH * np.sin(AZ), U]).reshape(3, -1)
Q = np.zeros((5, 3, 3))
Q[0] = np.diag([0.5, -0.5, 0])
for k, (a, b) in zip((1, 2, 3), ((0, 1), (0, 2), (1, 2))):
    Q[k, a, b] = Q[k, b, a] = 0.5
Q[4] = np.diag([-1, -1, 2]) / (2 * np.sqrt(3))
norm = np.sqrt(15 / (4 * np.pi))
orb = norm * np.einsum("am,kab,bm->km", n, Q, n)
grad = 2 * norm * np.einsum("kab,bm->kam", Q, n)
l_orb = np.array([-1j * np.cross(n.T, grad[k].T).T for k in range(5)])
L = np.einsum("m,jm,kam->ajk", W, orb, l_orb)
T = np.einsum("m,jm,km,abm->abjk", W, orb, orb,
              3 * n[:, None] * n[None] - np.eye(3)[:, :, None])
assert np.allclose(np.einsum("m,jm,km->jk", W, orb, orb), np.eye(5))
assert np.allclose(L[:, 1, 0], [0, 0, 2j]) and np.allclose(L[:, 4, 0], 0)
assert np.allclose(L[:, 3, 0], [-1j, 0, 0]) and np.allclose(L[:, 2, 0], [0, -1j, 0])
assert np.allclose(T[:, :, 0, 0], np.diag([2 / 7, 2 / 7, -4 / 7]))
assert np.allclose(T[:, :, 0, 1], 0)
T_yz_only = np.zeros((3, 3))
T_yz_only[1, 2] = T_yz_only[2, 1] = -3 / 7
T_xz_only = np.zeros((3, 3))
T_xz_only[0, 2] = T_xz_only[2, 0] = 3 / 7
assert np.allclose(T[:, :, 0, 3], T_yz_only) and np.allclose(T[:, :, 0, 2], T_xz_only)

s = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
one = np.eye(2)


def nine_electron(op):
    """Matrix of a one-body operator among the ten d9 determinants, with signs."""
    out = np.zeros((10, 10), complex)
    for hole in range(10):
        occ = [p for p in range(10) if p != hole]
        for place, j in enumerate(occ):
            rest = [p for p in occ if p != j]
            for i, new_hole in ((j, hole), (hole, j)):
                swaps = place + sum(p < i for p in rest)
                out[new_hole, hole] += (-1)**swaps * op[i, j]
    return out


def doublet_constants(ham, zeeman, hyper):
    """g and A/P along x, y, z from the lowest doublet, independent of its phases."""
    vec = np.linalg.eigh(ham)[1][:, :2]
    g, A = [], []
    for zee, hyp in zip(zeeman, hyper):
        zee2 = vec.conj().T @ zee @ vec
        hyp2 = vec.conj().T @ hyp @ vec
        g.append(np.sqrt(2 * np.trace(zee2 @ zee2).real))
        A.append(2 * np.trace(hyp2 @ zee2).real / g[-1])
    return np.array(g), np.array(A)


def exact(zeta, orbital=1.0, dipolar=1.0, kappa=KAPPA, gap_z2=GAP_Z2, as_hole=False):
    levels = -np.diag([0, GAP_XY, GAP_E, GAP_E, gap_z2])
    ham = np.kron(levels, one) + zeta * sum(np.kron(L[a], s[a]) for a in range(3))
    zeeman = [np.kron(L[a], one) + g_e * np.kron(np.eye(5), s[a]) for a in range(3)]
    hyper = [orbital * np.kron(L[a], one) - kappa * np.kron(np.eye(5), s[a])
             + dipolar * sum(np.kron(T[a, b], s[b]) for b in range(3)) for a in range(3)]
    if as_hole:                       # one particle: only the Hamiltonian changes sign
        return doublet_constants(-ham, zeeman, hyper)
    return doublet_constants(nine_electron(ham), [nine_electron(z) for z in zeeman],
                             [nine_electron(h) for h in hyper])


def formula(dg_par, dg_perp, kappa=KAPPA):
    return np.array([-kappa - 4 / 7 + dg_par + 3 * dg_perp / 7,
                     -kappa + 2 / 7 + 11 * dg_perp / 14])


# ---- the hole rule: nine electrons equal one particle with reversed Hamiltonian ----
for x9, x1 in zip(exact(ZETA), exact(ZETA, as_hole=True)):
    assert np.allclose(x9, x1, atol=1e-10)
    assert abs(x9[0] - x9[1]) < 1e-10                   # axial symmetry


# ---- each contribution: value at zeta = 0 and slope in zeta ----
def slope(which, **kw):
    h = 1e-3
    d = (exact(h, **kw)[which] - exact(-h, **kw)[which]) / (2 * h)
    return np.array([d[2], d[0]])                       # parallel, perpendicular


tol = 2e-5                                              # cubic terms of the difference
orb_only = dict(orbital=1.0, dipolar=0.0, kappa=0.0)
dip_only = dict(orbital=0.0, dipolar=1.0, kappa=0.0)
iso_only = dict(orbital=0.0, dipolar=0.0, kappa=KAPPA)
g_slope = np.array([8 / GAP_XY, 2 / GAP_E])
dip_slope = slope(1, **dip_only)
assert np.allclose(slope(0), g_slope, atol=tol)
assert np.allclose(slope(1, **orb_only), g_slope, atol=tol)
assert np.allclose(dip_slope, g_slope[1] * np.array([3 / 7, -3 / 14]), atol=tol)
assert np.allclose(slope(1, **iso_only), 0, atol=tol)
assert np.allclose(slope(1, gap_z2=0.7), slope(1), atol=tol)
assert np.allclose(exact(0.0)[1][[2, 0]], formula(0, 0), atol=1e-10)

# ---- the whole formula: the remainder must shrink at least as zeta squared ----
rem = []
for z in (0.006, 0.003):
    rem.append(np.abs(exact(z)[1][[2, 0]] - formula(8 * z / GAP_XY, 2 * z / GAP_E)))
order = np.log2(rem[0] / rem[1])
assert np.all(order > 1.8) and np.all(rem[0] < 20 * (0.006 / GAP_XY)**2)

# ---- worked example ----
P = K * R3 / a0**3
P_MHz = P / sc.h / 1e6
to_cm = 1e6 / (100 * sc.c) * 1e4                        # MHz to 1e-4 cm^-1
dg_par, dg_perp = 8 * ZETA / GAP_XY, 2 * ZETA / GAP_E
A_form = P_MHz * formula(dg_par, dg_perp)
ratio = 2 / g_e
A_ratio = A_form + P_MHz * (ratio - 1) * np.array([dg_par, dg_perp])
g_ex, A_ex = exact(ZETA, orbital=ratio)
g_ex, A_ex = g_ex[[2, 0]], P_MHz * A_ex[[2, 0]]
small = 1e-3                                            # test of the 2/g_e refinement
lin = (exact(small, orbital=ratio)[1] - exact(-small, orbital=ratio)[1]) / (2 * small)
assert np.allclose(lin[[2, 0]], g_slope * [ratio, ratio - 3 / 14]
                   + [3 / 7 * g_slope[1], 0], atol=tol)

d1, d2 = g_ex - g_e
P_back = (A_ex[0] - A_ex[1]) / (-6 / 7 + d1 - 5 * d2 / 14)
kappa_back = (d1 + 2 * d2) / 3 - (A_ex[0] + 2 * A_ex[1]) / (3 * P_back)
assert abs(P_back / P_MHz - 1) < 0.03                   # neglected (zeta/gap)^2 terms
assert abs(kappa_back - KAPPA) < 0.02                   # same reason

print(f"zeta = {ZETA:.2f} eV")
print(f"gap to xy = {GAP_XY:.1f} eV")
print(f"gap to xz, yz = {GAP_E:.1f} eV")
print(f"gap to z2 = {GAP_Z2:.1f} eV")
print(f"kappa = {KAPPA:.1f}")
print(f"nuclear g factor = {G_N:.1f}")
print(f"<r^-3> = {R3:.1f} a0^-3")
print(f"free-electron g_e = {g_e:.6f}")
print(f"2/g_e = {ratio:.6f}")
print(f"<xy|l_z|x2-y2> / i = {L[2, 1, 0].imag:.4f}")
print(f"<yz|l_x|x2-y2> / i = {L[0, 3, 0].imag:.4f}")
print(f"<xz|l_y|x2-y2> / i = {L[1, 2, 0].imag:.4f}")
print(f"<T_zz> in x2-y2 = {T[2, 2, 0, 0]:.6f}")
print(f"<T_xx> in x2-y2 = {T[0, 0, 0, 0]:.6f}")
print(f"<x2-y2|T_yz|yz> = {T[1, 2, 0, 3]:.6f}")
print(f"<x2-y2|T_xz|xz> = {T[0, 2, 0, 2]:.6f}")
print(f"dipolar slope / g_perp slope, par = {dip_slope[0] / g_slope[1]:.5f}")
print(f"dipolar slope / g_perp slope, perp = {dip_slope[1] / g_slope[1]:.5f}")
print(f"order of remainder, par = {order[0]:.3f}")
print(f"order of remainder, perp = {order[1]:.3f}")
print(f"first-order dg_par = {dg_par:.4f}")
print(f"first-order dg_perp = {dg_perp:.4f}")
print(f"P/h = {P_MHz:.2f} MHz")
print(f"isotropic part, both = {-KAPPA * P_MHz:.2f} MHz")
print(f"dipolar part, par = {-4 / 7 * P_MHz:.2f} MHz")
print(f"dipolar part, perp = {2 / 7 * P_MHz:.2f} MHz")
print(f"orbital part, par = {dg_par * P_MHz:.2f} MHz")
print(f"orbital part, perp = {dg_perp * P_MHz:.2f} MHz")
print(f"dipolar-spin-orbit part, par = {3 / 7 * dg_perp * P_MHz:.2f} MHz")
print(f"dipolar-spin-orbit part, perp = {-3 / 14 * dg_perp * P_MHz:.2f} MHz")
print(f"A_par/h, formula = {A_form[0]:.2f} MHz")
print(f"A_perp/h, formula = {A_form[1]:.2f} MHz")
print(f"A_par/hc, formula = {A_form[0] * to_cm:.2f} x 1e-4 cm^-1")
print(f"A_perp/hc, formula = {A_form[1] * to_cm:.2f} x 1e-4 cm^-1")
print(f"A_par/h, formula with 2/g_e kept = {A_ratio[0]:.2f} MHz")
print(f"A_perp/h, formula with 2/g_e kept = {A_ratio[1]:.2f} MHz")
print(f"g_par, exact diagonalization = {g_ex[0]:.4f}")
print(f"g_perp, exact diagonalization = {g_ex[1]:.4f}")
print(f"dg_par, exact diagonalization = {d1:.4f}")
print(f"dg_perp, exact diagonalization = {d2:.4f}")
print(f"A_par/h, exact diagonalization = {A_ex[0]:.2f} MHz")
print(f"A_perp/h, exact diagonalization = {A_ex[1]:.2f} MHz")
print(f"P/h recovered from exact g and A = {P_back:.2f} MHz")
print(f"kappa recovered from exact g and A = {kappa_back:.4f}")
print("verified")
```

Printed output:

```
zeta = 0.06 eV
gap to xy = 1.6 eV
gap to xz, yz = 2.0 eV
gap to z2 = 1.2 eV
kappa = 0.3
nuclear g factor = 1.5
<r^-3> = 7.0 a0^-3
free-electron g_e = 2.002319
2/g_e = 0.998842
<xy|l_z|x2-y2> / i = 2.0000
<yz|l_x|x2-y2> / i = -1.0000
<xz|l_y|x2-y2> / i = -1.0000
<T_zz> in x2-y2 = -0.571429
<T_xx> in x2-y2 = 0.285714
<x2-y2|T_yz|yz> = -0.428571
<x2-y2|T_xz|xz> = 0.428571
dipolar slope / g_perp slope, par = 0.42857
dipolar slope / g_perp slope, perp = -0.21429
order of remainder, par = 2.012
order of remainder, perp = 1.979
first-order dg_par = 0.3000
first-order dg_perp = 0.0600
P/h = 1002.97 MHz
isotropic part, both = -300.89 MHz
dipolar part, par = -573.13 MHz
dipolar part, perp = 286.56 MHz
orbital part, par = 300.89 MHz
orbital part, perp = 60.18 MHz
dipolar-spin-orbit part, par = 25.79 MHz
dipolar-spin-orbit part, perp = -12.90 MHz
A_par/h, formula = -547.34 MHz
A_perp/h, formula = 32.95 MHz
A_par/hc, formula = -182.57 x 1e-4 cm^-1
A_perp/hc, formula = 10.99 x 1e-4 cm^-1
A_par/h, formula with 2/g_e kept = -547.69 MHz
A_perp/h, formula with 2/g_e kept = 32.89 MHz
g_par, exact diagonalization = 2.2943
g_perp, exact diagonalization = 2.0567
dg_par, exact diagonalization = 0.2919
dg_perp, exact diagonalization = 0.0543
A_par/h, exact diagonalization = -555.25 MHz
A_perp/h, exact diagonalization = 33.42 MHz
P/h recovered from exact g and A = 1006.95 MHz
kappa recovered from exact g and A = 0.2952
verified
```
